# Scattering or transfer matrices for near-field heat flux between multilayer stacks: verification in Python

```python
"""
Near-field heat flux between two layered stacks across a vacuum gap.

Result under test: the flux follows from reflections built recursively with
decaying exponentials only. A transfer matrix that gives the amplitudes in the
gap from those in the base overflows for thick stacks; its
front reflection is accurate until then, but its back transmission and inner
fields marched down from the gap lose accuracy as eps*exp(2*kappa*depth).

Symbols: E photon energy (eV), k0 = E/(hbar c) and k in-plane wave number (1/nm),
q normal wave number, y = q/eps (p) or q (s), rho interface reflection,
phase = exp(i q d), a and b down-going and up-going amplitudes.
A stack is a list (medium, thickness in nm) from the gap to the base; the base
is a half-space and carries thickness 0.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.sparse import diags

# ---------- round model parameters ----------
T_HOT, T_COLD, GAP = 400.0, 300.0, 10.0
PAIRS, D_LAYER = 64, 30.0
DENSITY_CM3, MASS, MOBILITY_CM2 = 1e20, 0.26, 50.0
OXIDE_INF, SILICON_INF, OXIDE_DAMPING = 2.1, 11.7, 0.008
OXIDE_MODES = [(0.057, 0.063), (0.100, 0.101), (0.133, 0.154)]
PLASMA = sc.hbar / sc.e * np.sqrt(DENSITY_CM3 * 1e6 * sc.e**2
                                  / (sc.epsilon_0 * MASS * sc.m_e))
COLLISION = sc.hbar / (MASS * sc.m_e * MOBILITY_CM2 * 1e-4)  # in eV
K0_PER_EV = sc.e / (sc.hbar * sc.c) * 1e-9
STACK = ([("gap", 0.0)] + [("oxide", D_LAYER), ("silicon", D_LAYER)] * PAIRS
         + [("oxide", 0.0)])
THICKNESS = sum(d for _, d in STACK)


def permittivity(E, damping_factor=1.0):
    g = OXIDE_DAMPING * damping_factor
    oxide = OXIDE_INF
    for transverse, longitudinal in OXIDE_MODES:
        oxide = oxide * ((longitudinal**2 - E**2 - 1j * g * E)
                         / (transverse**2 - E**2 - 1j * g * E))
    silicon = SILICON_INF - PLASMA**2 / (E**2 + 1j * COLLISION * damping_factor * E)
    return {"gap": 1.0, "oxide": oxide, "silicon": silicon}


def optics(stack, eps, k0, k, pol):
    """Interface reflections, layer phases and admittances of a stack."""
    q = {m: np.sqrt(eps[m] * k0**2 - k**2 + 0j) for m in {m for m, _ in stack}}
    y = {m: q[m] / eps[m] if pol == "p" else q[m] for m in q}
    phase, rho = {}, {}
    for m, d in set(stack):
        phase[m, d] = np.exp(1j * q[m] * d)
    pairs = [(u[0], v[0]) for u, v in zip(stack, stack[1:])]
    for u, v in set(pairs):
        if pol == "p":
            rho[u, v] = (y[u] - y[v]) / (y[u] + y[v])
        else:  # equal to (q_u - q_v)/(q_u + q_v), without subtracting near-equals
            rho[u, v] = k0**2 * (eps[u] - eps[v]) / (q[u] + q[v])**2
    return ([rho[p] for p in pairs], [phase[s] for s in stack[:-1]],
            [y[m] for m, _ in stack])


def reflections(rho, phase):
    """Reflection at every interface, built from the base upward."""
    out = [None] * len(rho)
    out[-1] = rho[-1]
    for j in range(len(rho) - 2, -1, -1):
        w = out[j + 1] * phase[j + 1]**2
        out[j] = (rho[j] + w) / (1 + rho[j] * w)
    return out


def scattering(rho, phase):
    """Full scattering matrix: front r, t and back r, t."""
    x = rho[0]
    r, t, rb, tb = x, 1 + x, -x, 1 - x
    for x, p in zip(rho[1:], phase[1:]):
        den = 1 - rb * p**2 * x
        r, t, rb, tb = (r + tb * p**2 * x * t / den, (1 + x) * p * t / den,
                        -x + (1 - x**2) * rb * p**2 / den, tb * p * (1 - x) / den)
    return r, t, rb, tb


def transfer(rho, phase):
    """Transfer matrix: amplitudes in the gap from amplitudes in the base."""
    x = rho[0]
    s = 1 / (1 + x)
    m11, m12, m21, m22 = s, s * x, s * x, s
    for x, p in zip(rho[1:], phase[1:]):
        s = 1 / (1 + x)
        a1, a2, b1, b2 = m11 / p, m12 * p, m21 / p, m22 * p
        m11, m12 = (a1 + a2 * x) * s, (a1 * x + a2) * s
        m21, m22 = (b1 + b2 * x) * s, (b1 * x + b2) * s
    return m11, m12, m21, m22


def march(rho, phase, r_front, planes):
    """Inner amplitudes by inverse transfer matrices, from the gap downward."""
    a, b = 1, r_front
    for j in range(1, planes + 1):
        x, p = rho[j - 1], phase[j]
        a, b = (a - x * b) / (1 - x), (b - x * a) / (1 - x)
        a, b = a * p, b / p
    return a, b


def descend(rho, phase, refl, y, planes):
    """Stable inner fields: power through successive planes, last amplitude a."""
    def power(j, a):
        return abs(a)**2 * (y[j] * (1 - refl[j]) * (1 + np.conj(refl[j]))).real
    a = 1.0
    flux = [power(0, a)]
    for j in range(1, planes + 1):
        x = rho[j - 1]
        a = (1 + x) * a / (1 + x * refl[j] * phase[j]**2) * phase[j]
        flux.append(power(j, a))
    return flux, a


def transmission(r1, r2, q0, gap):
    trip = np.exp(2j * q0 * gap)
    den = abs(1 - r1 * r2 * trip)**2
    propagating = (1 - abs(r1)**2) * (1 - abs(r2)**2) / den
    evanescent = 4 * np.imag(r1) * np.imag(r2) * abs(trip) / den
    return np.where(np.imag(q0) > 0, evanescent, propagating)


# ---------- test: fluctuating currents on a grid, no reflections used ----------
def current_transmission(hot, cold, gap, eps, k0, k, pol, h, tail):
    """Tr[Gamma_hot G Gamma_cold G^+]: whole cold body and its first layer."""
    label, medium = [], []
    for m, d in reversed(hot[1:]):
        n = round((d or tail) / h)
        label += [-1] * n
        medium += [eps[m]] * n
    n = round(gap / h)
    label += [0] * n
    medium += [1.0] * n
    for j, (m, d) in enumerate(cold[1:], 1):
        n = round((d or tail) / h)
        label += [j] * n
        medium += [eps[m]] * n
    label, e = np.array(label), np.array(medium, dtype=complex)
    if pol == "p":
        stiff, mass = 1 / e, k0**2 - k**2 / e
    else:
        stiff, mass = np.ones_like(e), k0**2 * e - k**2

    def assemble(s, m):
        main = -(s[:-1] + s[1:]) / h + (m[:-1] + m[1:]) * h / 2
        side = s[1:-1] / h
        return diags([side, main, side], [-1, 0, 1]).tocsr()

    green = np.linalg.inv(assemble(stiff, mass).toarray())

    def gamma(mask):
        return 2 * assemble(stiff.imag * mask, mass.imag * mask)

    g_hot = gamma(label == -1)
    result = []
    for mask in (label > 0, label == 1):
        inner = g_hot @ (gamma(mask) @ green).T
        result.append(np.sum(inner * green.conj()).real)
    return np.array(result)


E_TEST = 0.14
k0_test = E_TEST * K0_PER_EV
eps_test = permittivity(E_TEST)
worst_current = 0.0
cases = [("p", 0.1, 1, GAP, 0.5, 100.0)]
cases += [(pol, f * k0_test, 10, 500.0, 20.0, 3000.0)
          for pol in "ps" for f in (0.5, 3.0)]
for pol, k, scale, gap, h, tail in cases:
    hot = [("gap", 0.0), ("silicon", 10.0 * scale), ("oxide", 20.0 * scale),
           ("silicon", 0.0)]
    cold = [("gap", 0.0), ("oxide", 20.0 * scale), ("silicon", 10.0 * scale),
            ("oxide", 10.0 * scale), ("silicon", 0.0)]
    coarse = current_transmission(hot, cold, gap, eps_test, k0_test, k, pol, h, tail)
    fine = current_transmission(hot, cold, gap, eps_test, k0_test, k, pol, h / 2, tail)
    reference = (4 * fine - coarse) / 3  # removes the leading grid error
    r_hot = reflections(*optics(hot, eps_test, k0_test, k, pol)[:2])[0]
    rho, phase, y = optics(cold, eps_test, k0_test, k, pol)
    refl = reflections(rho, phase)
    q0 = np.sqrt(k0_test**2 - k**2 + 0j)
    total = float(transmission(r_hot, refl[0], q0, gap))
    flux, _ = descend(rho, phase, refl, y, 1)
    formula = np.array([total, total * (flux[0] - flux[1]) / flux[0]])
    worst_current = max(worst_current, np.max(abs(formula / reference - 1)))
assert worst_current < 2e-3, worst_current


# ---------- test: multiprecision tangential fields where doubles overflow ------
def tangential_reference(stack, eps, k0, k):
    """p polarization: front reflection and power through every interface."""
    q = {m: mp.sqrt(mp.mpc(complex(eps[m])) * mp.mpf(float(k0))**2
                    - mp.mpf(float(k))**2) for m in eps}
    y = {m: q[m] / mp.mpc(complex(eps[m])) for m in eps}
    u, v = mp.mpc(1), y[stack[-1][0]]
    power = [mp.re(v * mp.conj(u))]
    for m, d in reversed(stack[1:-1]):
        c, s = mp.cos(q[m] * d), mp.sin(q[m] * d)
        u, v = u * c - 1j * v / y[m] * s, v * c - 1j * y[m] * u * s
        power.append(mp.re(v * mp.conj(u)))
    return (y["gap"] * u - v) / (y["gap"] * u + v), power[::-1]


mp.mp.dps = 50
K_DEEP = 0.3
r_ref, power_ref = tangential_reference(STACK, eps_test, k0_test, K_DEEP)
rho, phase, y = optics(STACK, eps_test, k0_test, K_DEEP, "p")
refl = reflections(rho, phase)
flux, _ = descend(rho, phase, refl, y, 10)
error_reflection = abs(refl[0] - complex(r_ref)) / abs(complex(r_ref))
assert error_reflection < 1e-12
assert abs(scattering(rho, phase)[0] - complex(r_ref)) < 1e-12 * abs(complex(r_ref))
for j in (2, 10):
    assert abs(flux[j] / flux[0] / float(power_ref[j] / power_ref[0]) - 1) < 1e-9
with np.errstate(all="ignore"):
    assert not np.isfinite(transfer(rho, phase)[0])
    k_scan = np.linspace(0.12, 0.26, 1401)
    m11 = transfer(*optics(STACK, eps_test, k0_test, k_scan, "p")[:2])[0]
k_overflow = k_scan[np.argmax(~np.isfinite(m11))]
k_estimate = np.log(np.finfo(float).max) / THICKNESS
assert abs(k_overflow / k_estimate - 1) < 0.15

# ---------- test: growth of the cancellation error with depth ----------
mp.mp.dps = 80
K_CARRY = 0.1
layer_counts = [2, 4, 6, 8]
error_table = []
for n in layer_counts:
    rows = []
    for E in np.linspace(0.05, 0.25, 25):
        short = STACK[:n + 1] + [("oxide", 0.0)]
        rho, phase, y = optics(short, permittivity(E), E * K0_PER_EV, K_CARRY, "p")
        rho_hp = [mp.mpc(complex(v)) for v in rho]
        phase_hp = [mp.mpc(complex(v)) for v in phase]
        m11, m12, m21, m22 = transfer(rho_hp, phase_hp)
        t_true, r_true = m22 - m21 * m12 / m11, m21 / m11
        b_true = march(rho_hp, phase_hp, r_true, n)[1]
        m11, m12, m21, m22 = transfer(rho, phase)
        refl = reflections(rho, phase)
        a_stable = descend(rho, phase, refl, y, n)[1]
        trial = [(m22 - m21 * m12 / m11, t_true),
                 (march(rho, phase, refl[0], n)[1], b_true),
                 (m21 / m11, r_true),
                 (scattering(rho, phase)[3], t_true),
                 (refl[n] * a_stable, b_true)]
        rows.append([float(abs(mp.mpc(complex(v)) - w) / abs(w)) for v, w in trial])
    error_table.append(np.median(rows, axis=0))
error_table = np.array(error_table)
exponent = 2 * K_CARRY * D_LAYER * np.array(layer_counts)
slope_back = np.polyfit(exponent, np.log(error_table[:, 0]), 1)[0]
slope_march = np.polyfit(exponent, np.log(error_table[:, 1]), 1)[0]
assert 0.8 < slope_back < 1.2 and 0.8 < slope_march < 1.2
assert np.max(error_table[:, 2:]) < 1e-12


# ---------- flux of the worked example ----------
def make_grid(n_energy, n_prop, n_evan):
    """Energies, wave numbers and weights in W/cm2 per unit transmission."""
    edges = [0.002, 0.03, 0.053, 0.068, 0.095, 0.108, 0.128, 0.142, 0.16, 0.2, 0.3, 0.8]
    x, w = np.polynomial.legendre.leggauss(n_energy)
    E = np.concatenate([(b + a + (b - a) * x) / 2 for a, b in zip(edges, edges[1:])])
    wE = np.concatenate([(b - a) * w / 2 for a, b in zip(edges, edges[1:])])
    E, wE = E[:, None], wE[:, None]
    k0 = E * K0_PER_EV
    x, w = np.polynomial.legendre.leggauss(n_prop)
    k_prop, w_prop = k0 * np.sqrt((1 + x) / 2), k0**2 / 2 * w / 2
    x, w = np.polynomial.legendre.leggauss(n_evan)
    low, high = np.log(1e-5), np.log(2.0)
    kappa = np.exp((high + low + (high - low) * x) / 2)
    k_evan = np.sqrt(k0**2 + kappa**2)
    w_evan = kappa**2 * w * (high - low) / 2 + 0 * k0
    k, wk = np.hstack([k_prop, k_evan]), np.hstack([w_prop, w_evan])
    kT = sc.k / sc.e
    theta = E * sc.e * (1 / np.expm1(E / (kT * T_HOT)) - 1 / np.expm1(E / (kT * T_COLD)))
    weight = wE * sc.e / sc.hbar * theta / (4 * np.pi**2) * wk * 1e18 * 1e-4
    return E, k0, k, weight


def front(stack, eps, k0, k):
    return {pol: reflections(*optics(stack, eps, k0, k, pol)[:2])[0] for pol in "ps"}


def heat(r1, r2, q0, weight, gap):
    return sum(np.sum(weight * transmission(r1[p], r2[p], q0, gap)) for p in "ps")


E, k0, k, weight = make_grid(12, 14, 110)
q0 = np.sqrt(k0**2 - k**2 + 0j)
r = front(STACK, permittivity(E), k0, k)
flux_coarse = heat(r, r, q0, weight, GAP)

N_PROP = 20
E, k0, k, weight = make_grid(16, N_PROP, 150)
q0 = np.sqrt(k0**2 - k**2 + 0j)
eps = permittivity(E)
assert np.all(eps["oxide"].imag > 0) and np.all(eps["silicon"].imag > 0)
blackbody = sc.sigma * (T_HOT**4 - T_COLD**4) * 1e-4
assert abs(2 * np.sum(weight[:, :N_PROP]) / blackbody - 1) < 3e-4

r = {}
total = lost = marched = mean_k = mean_E = p_part = 0.0
passing = np.zeros(5)
naive = 0.0
worst_front = 0.0
for pol in "ps":
    rho, phase, y = optics(STACK, eps, k0, k, pol)
    refl = reflections(rho, phase)
    r[pol] = refl[0]
    part = weight * transmission(refl[0], refl[0], q0, GAP)
    total += part.sum()
    p_part += part.sum() if pol == "p" else 0.0
    mean_k += (part * k).sum()
    mean_E += (part * E).sum()
    planes, _ = descend(rho, phase, refl, y, 4)
    passing += [np.sum(part * s / planes[0]) for s in planes]
    with np.errstate(all="ignore"):
        m11, m12, m21, m22 = transfer(rho, phase)
        r_transfer = m21 / m11
        valid = (abs(m11) < 1e307) & (abs(m21) < 1e307)
        naive += np.sum(weight * transmission(r_transfer, r_transfer, q0, GAP))
        a, b = march(rho, phase, refl[0], 4)
        s_march = (y[4] * (a - b) * np.conj(a + b)).real
        marched += np.sum(part * s_march / planes[0])
    lost += part[~valid].sum()
    gap_front = abs(r_transfer - refl[0])[valid] / (1 + abs(refl[0][valid]))
    worst_front = max(worst_front, gap_front.max())
mean_k, mean_E = mean_k / total, mean_E / total
grid_change = abs(flux_coarse / total - 1)
assert grid_change < 3e-3, grid_change
assert worst_front < 1e-9, worst_front
assert not np.isfinite(naive)
assert lost / total > 0.01
assert abs(marched) > 1e3 * total

short = STACK[:5] + [("oxide", 0.0)]
r_short = front(short, eps, k0, k)
flux_short = heat(r_short, r_short, q0, weight, GAP)

# ---------- size of neglected effects ----------
r_damped = front(STACK, permittivity(E, 1.2), k0, k)
flux_damped = heat(r_damped, r, q0, weight, GAP)
flux_near = heat(r, r, q0, weight, GAP - 1)
flux_wide = heat(r, r, q0, weight, GAP + 1)
CONDUCTIVITY, BOUNDARY = 1.3, 5e-9  # W/(m K) and m2 K/W per interface
stack_drop = total * 1e4 * (THICKNESS * 1e-9 / CONDUCTIVITY + 2 * PAIRS * BOUNDARY)
VALLEYS, DOS_MASS = 6, 0.32
k_fermi = (3 * np.pi**2 * DENSITY_CM3 * 1e6 / VALLEYS)**(1 / 3)
v_fermi = sc.hbar * k_fermi / (DOS_MASS * sc.m_e)
nonlocality = mean_k * 1e9 * v_fermi / (mean_E * sc.e / sc.hbar)
PRESSURE_TORR = 1e-3
gas_mass, T_gas = 28 * sc.atomic_mass, (T_HOT + T_COLD) / 2
gas = (3 * sc.k * (T_HOT - T_COLD) * PRESSURE_TORR * sc.torr
       / np.sqrt(2 * np.pi * gas_mass * sc.k * T_gas) * 1e-4)

# ---------- output ----------
print(f"temperatures: {T_HOT:.0f} K and {T_COLD:.0f} K; gap: {GAP:.0f} nm")
print(f"pairs per stack: {PAIRS}; layer: {D_LAYER:.0f} nm; stack: {THICKNESS:.0f} nm")
print(f"carriers: {DENSITY_CM3:.1e} cm^-3; mass: {MASS} m_e; mobility: {MOBILITY_CM2:.0f} cm2/Vs")
print(f"plasma energy (unscreened): {PLASMA:.3f} eV; collision energy: {COLLISION:.4f} eV")
print(f"high-frequency permittivity: oxide {OXIDE_INF}, silicon {SILICON_INF}")
print(f"oxide modes (transverse, longitudinal) in eV: {OXIDE_MODES}")
print(f"oxide damping: {OXIDE_DAMPING} eV")
print(f"permittivity at {E_TEST} eV: oxide {eps_test['oxide']:.2f}, silicon {eps_test['silicon']:.2f}")
print(f"largest relative deviation from fluctuating currents: {worst_current:.1e}")
print(f"reflection error at k = {K_DEEP} nm^-1 against 50 digits: {error_reflection:.1e}")
print(f"overflow of transfer matrix at {E_TEST} eV, k: {k_overflow:.4f} nm^-1")
print(f"overflow estimate ln(max)/thickness, without interface factors: {k_estimate:.4f} nm^-1")
print(f"median relative errors at k = {K_CARRY} nm^-1, 25 energies from 0.05 to 0.25 eV:")
print("depth nm | eps*exp(2kz) | back t, transfer | marched b | front r, transfer | back t, scattering | b, descent")
for n, x, row in zip(layer_counts, exponent, error_table):
    print(f"{n * D_LAYER:.0f} | {np.finfo(float).eps * np.exp(x):.1e} | "
          + " | ".join(f"{v:.1e}" for v in row))
print(f"slope of ln(error) against 2kz: back t {slope_back:.3f}, marched b {slope_march:.3f}")
print(f"net flux, recursive reflections: {total:.3f} W/cm2 = {total * 1e4:.4g} W/m2")
print(f"relative change of flux from coarser grid: {grid_change:.1e}")
print(f"black-body flux: {blackbody:.4f} W/cm2; ratio: {total / blackbody:.1f}")
print(f"share of p polarization: {100 * p_part / total:.2f} %")
print(f"flux-weighted mean k: {mean_k:.4f} nm^-1; mean photon energy: {mean_E:.4f} eV")
print(f"flux from plain transfer matrices: {naive} W/cm2")
print(f"share of flux lost on this grid if overflowed points are dropped: {100 * lost / total:.2f} %")
print(f"largest front-reflection difference before overflow: {worst_front:.1e}")
for j, name in enumerate(["first oxide", "first silicon", "second oxide", "second silicon"]):
    print(f"heat left in {name} layer: {passing[j] - passing[j + 1]:.4f} W/cm2 "
          f"({100 * (passing[j] - passing[j + 1]) / total:.2f} %)")
print(f"heat passing below 4 layers, stable descent: {passing[4]:.4f} W/cm2")
print(f"same quantity by marching (k cut at 2 nm^-1): {marched:.1e} W/cm2")
print(f"flux with 2 pairs per stack instead of {PAIRS}: {flux_short:.3f} W/cm2")
print(f"neglected: temperature drop in one stack: {stack_drop:.3f} K")
print(f"  (from {CONDUCTIVITY} W/(m K) and {BOUNDARY:.0e} m2K/W per interface)")
print(f"neglected: nonlocal response, k*v_F/omega: {nonlocality:.3f}; v_F: {v_fermi:.2e} m/s")
print(f"neglected: gas of 28 u at {PRESSURE_TORR} Torr: {gas:.1e} W/cm2")
print(f"neglected: hot-side damping 20 % higher, flux: {flux_damped:.3f} W/cm2")
print(f"neglected: gap error of 1 nm, flux at 9 and 11 nm: {flux_near:.3f}, {flux_wide:.3f} W/cm2")
print("every check passed")
```

Printed output:

```
temperatures: 400 K and 300 K; gap: 10 nm
pairs per stack: 64; layer: 30 nm; stack: 3840 nm
carriers: 1.0e+20 cm^-3; mass: 0.26 m_e; mobility: 50 cm2/Vs
plasma energy (unscreened): 0.728 eV; collision energy: 0.0891 eV
high-frequency permittivity: oxide 2.1, silicon 11.7
oxide modes (transverse, longitudinal) in eV: [(0.057, 0.063), (0.1, 0.101), (0.133, 0.154)]
oxide damping: 0.008 eV
permittivity at 0.14 eV: oxide -2.66+2.69j, silicon -7.56+12.25j
largest relative deviation from fluctuating currents: 1.4e-06
reflection error at k = 0.3 nm^-1 against 50 digits: 0.0e+00
overflow of transfer matrix at 0.14 eV, k: 0.1784 nm^-1
overflow estimate ln(max)/thickness, without interface factors: 0.1848 nm^-1
median relative errors at k = 0.1 nm^-1, 25 energies from 0.05 to 0.25 eV:
depth nm | eps*exp(2kz) | back t, transfer | marched b | front r, transfer | back t, scattering | b, descent
60 | 3.6e-11 | 3.4e-11 | 1.3e-11 | 2.3e-16 | 2.2e-16 | 1.8e-16
120 | 5.9e-06 | 1.0e-05 | 5.0e-06 | 2.4e-16 | 1.9e-16 | 3.1e-16
180 | 9.6e-01 | 1.0e+00 | 1.1e+00 | 3.2e-16 | 2.5e-16 | 2.5e-16
240 | 1.6e+05 | 9.7e+04 | 2.4e+05 | 3.8e-16 | 3.5e-16 | 4.9e-16
slope of ln(error) against 2kz: back t 0.986, marched b 1.039
net flux, recursive reflections: 268.715 W/cm2 = 2.687e+06 W/m2
relative change of flux from coarser grid: 9.7e-06
black-body flux: 0.0992 W/cm2; ratio: 2708.0
share of p polarization: 99.92 %
flux-weighted mean k: 0.1147 nm^-1; mean photon energy: 0.1205 eV
flux from plain transfer matrices: nan W/cm2
share of flux lost on this grid if overflowed points are dropped: 23.64 %
largest front-reflection difference before overflow: 7.1e-14
heat left in first oxide layer: 254.8240 W/cm2 (94.83 %)
heat left in first silicon layer: 9.3272 W/cm2 (3.47 %)
heat left in second oxide layer: 1.1348 W/cm2 (0.42 %)
heat left in second silicon layer: 1.4681 W/cm2 (0.55 %)
heat passing below 4 layers, stable descent: 1.9607 W/cm2
same quantity by marching (k cut at 2 nm^-1): -1.1e+93 W/cm2
flux with 2 pairs per stack instead of 64: 270.127 W/cm2
neglected: temperature drop in one stack: 9.657 K
  (from 1.3 W/(m K) and 5e-09 m2K/W per interface)
neglected: nonlocal response, k*v_F/omega: 0.179; v_F: 2.86e+05 m/s
neglected: gas of 28 u at 0.001 Torr: 1.5e-03 W/cm2
neglected: hot-side damping 20 % higher, flux: 258.216 W/cm2
neglected: gap error of 1 nm, flux at 9 and 11 nm: 330.618, 222.786 W/cm2
every check passed
```
